# Does the coherence volume stay fixed when the temperature changes?

The interfacial spin Seebeck current is often written as

$$j_0=\frac{\gamma\hbar g_r k_B(T_m-T_e)}{2\pi M_sV_a},\qquad V_a=\frac{2}{3\zeta(5/2)}\left(\frac{4\pi D}{k_BT}\right)^{3/2}.\tag{1}$$

This guide examines one assumption in it: $V_a$ is held at a single value while the magnon temperature $T_m$ and the electron temperature $T_e$ differ. We take $T=(T_m+T_e)/2$ and $\Delta T=T_m-T_e$.

**Conventions.** The current $j$ is angular momentum per area and time. It is positive from magnet to metal, with its spin polarisation taken along the equilibrium magnetisation direction $+z$. The mixing conductance $g_r$ is per area, $M_s$ is the saturation magnetisation, and $\gamma>0$. Magnetic fields are in tesla. Magnons have energy $\varepsilon=Dk^2$.

**The model.** We treat a model Fe₃O₄/Pt contact: a magnetic oxide with one isotropic, gapless magnon branch, touching a metal. Its magnetic and interface parameters are assumed, so the currents below belong to the model.

## Step 1. One mode between two baths

Let a magnon mode of frequency $\omega_k$ occupy a film of area $A$, thickness $d$ and volume $V=Ad$. Its unit magnetisation vector obeys

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times(B_k\hat z+\mathbf b_0+\mathbf b_e)+(\alpha_0+\alpha_{sp})\,\mathbf m\times\dot{\mathbf m},\qquad \omega_k=\gamma B_k .$$

The damping $\alpha_0$ and noise $\mathbf b_0$ come from the magnet's own bath at $T_m$. The damping $\alpha_{sp}$ and noise $\mathbf b_e$ come from the metal at $T_e$. Spin pumping carries the current density $(\hbar g_r/4\pi)\,\mathbf m\times\dot{\mathbf m}$, which gives

$$\alpha_{sp}=\frac{\gamma\hbar g_r}{4\pi M_sd}.$$

Here the squared precession amplitude at the interface is taken equal to its average over the film.

**Pause and predict.** The metal damps the mode, but it also shakes it. Which two terms make up the net current?

They are the pumping term and the noise torque of the metal:

$$I=\frac{M_sV}{\gamma}\left\langle\alpha_{sp}\,\mathbf m\times\dot{\mathbf m}-\gamma\,\mathbf m\times\mathbf b_e\right\rangle_z .$$

For small precession, put $\psi=m_x+im_y$ and $b=b_x+ib_y$, with time dependence $e^{i\omega t}$ and $\alpha=\alpha_0+\alpha_{sp}$. Then

$$\psi=\chi b,\qquad \chi=\frac{-\gamma}{(1-i\alpha)\omega-\omega_k}.$$

The fluctuation-dissipation theorem gives each transverse noise component of bath $j$ the two-sided spectral density

$$S_j=\frac{2\alpha_j\Theta_j}{\gamma M_sV},$$

where $\Theta_j$ is the mean energy of an oscillator at that bath's temperature. Both terms of $I$ contain the same resonance factor,

$$\Lambda(\omega)=\frac{\alpha\omega}{(\omega-\omega_k)^2+\alpha^2\omega^2}\;\longrightarrow\;\pi\,\delta(\omega-\omega_k)\quad(\alpha\to0).$$

Subtracting before taking this limit gives

$$I=2\,\frac{\alpha_0\alpha_{sp}}{\alpha_0+\alpha_{sp}}\,[\Theta(T_m)-\Theta(T_e)].$$

For $\alpha_{sp}\ll\alpha_0$ the prefactor becomes $2\alpha_{sp}$.

**Pause and predict.** What does this become for a classical mode?

Equipartition sets $\Theta=k_BT$, so $I=2\alpha_{sp}k_B\Delta T$. Dividing by $A$ gives the form of (1), with the film volume $V$ in place of $V_a$. So far there is one mode, and its number cannot depend on temperature.

## Step 2. Where the assumption enters

An extended magnet has many modes, and quantum statistics limits their excitation. The oscillator energy is then

$$\Theta=\frac{\varepsilon}{2}+\frac{\varepsilon}{e^{\varepsilon/k_BT}-1}.$$

The zero-point part cancels between the baths. Adding the modes gives

$$j=\frac{\gamma\hbar g_r}{2\pi M_s}\,[u(T_m)-u(T_e)],\tag{2}$$

where $u$ is the thermal magnon energy density of the bulk spectrum:

$$u(T)=\int\frac{d^3k}{(2\pi)^3}\frac{Dk^2}{e^{Dk^2/k_BT}-1}
=\frac32\,\zeta(5/2)\,k_BT\left(\frac{k_BT}{4\pi D}\right)^{3/2}.$$

Compare this with the definition in (1):

$$u(T)=\frac{k_BT}{V_a(T)}.$$

Thus $1/V_a$ is an effective number of classical modes per volume, each carrying $k_BT$.

**Pause and predict.** To get from (2) to (1), what must be done to $V_a(T_m)$ and $V_a(T_e)$?

Both must be replaced by the one value $V_a(T)$:

$$\frac{k_BT_m}{V_a(T_m)}-\frac{k_BT_e}{V_a(T_e)}\;\longrightarrow\;\frac{k_B(T_m-T_e)}{V_a(T)}.$$

This is the assumption. It lets the energy per effective mode respond to temperature, but freezes the number of effective modes.

## Step 3. Let the number of modes respond

Since $1/V_a\propto T^{3/2}$, a warmer bath has more effective modes.

**Pause and predict.** Does releasing $V_a$ change the current at first order in $\Delta T$, or only at second order?

It changes it at first order. The product rule gives

$$u(T_m)-u(T_e)\simeq
\underbrace{\frac{k_B\Delta T}{V_a}}_{\text{energy per mode}}
+\underbrace{k_BT\,\Delta T\,\frac{d}{dT}\frac1{V_a}}_{\text{number of modes}}
=\frac{k_B\Delta T}{V_a}\left(1+\frac32\right).$$

The first correction is therefore

$$\boxed{\;\delta j=\frac32\,j_0,\qquad j\simeq\frac52\,j_0=\frac{5\,\gamma\hbar g_rk_B\Delta T}{4\pi M_sV_a}\;}$$

Making $\Delta T$ small does not remove it, because $\delta j$ and $j_0$ are both proportional to $\Delta T$.

The next term follows from $u\propto T^{5/2}$. Expanding about the mean temperature cancels the even powers of $\Delta T$:

$$j=\frac52\,j_0\left[1+\frac1{32}\left(\frac{\Delta T}{T}\right)^2+\dots\right].$$

## Step 4. Which magnons carry the correction?

Let $x=\varepsilon/k_BT$. Equation (1) can be written as $j_0\propto(\Delta T/T)\,u(T)$, so it gives each mode the weight

$$w_0=\frac{x}{e^x-1}$$

in units of $k_B\Delta T$. Differentiating the thermal energy of the mode gives instead

$$w=\frac{x^2e^x}{(e^x-1)^2},\qquad \frac{w}{w_0}=\frac{x}{1-e^{-x}}.$$

**Pause and predict.** Is the frozen weight too small for every mode, or too small for some and too large for others?

It is too small for every mode with $x>0$, because $1-e^{-x}<x$. The ratio tends to 1 as $x\to0$, where equipartition holds.

| $x$ | frozen weight $w_0$ | full weight $w$ | ratio $w/w_0$ |
|---|---:|---:|---:|
| 1/2 | 0.771 | 0.979 | 1.27 |
| 1 | 0.582 | 0.921 | 1.58 |
| 2 | 0.313 | 0.724 | 2.31 |
| 5 | 0.0339 | 0.171 | 5.03 |

The density of magnon states is proportional to $x^{1/2}$. Weighting the difference $w-w_0$ with it shows that modes with $\varepsilon>k_BT$ supply 94.3 percent of the correction.

## Step 5. The size in the model contact

Take $T=$ 300 K and $\Delta T=$ 1 K. The assumed parameters of the model are

- magnon stiffness $D=$ 500 meV Å²,
- saturation magnetisation $M_s=$ 5 × 10⁵ A/m,
- mixing conductance $g_r=$ 5 × 10¹⁸ m⁻²,
- $\gamma=2\mu_B/\hbar$, which means a $g$-factor of 2.

The coherence volume is $V_a=$ 1.88 nm³.

**Pause and predict.** Before reading the table, decide which of these parameters can alter the ratio $\delta j/j_0$.

None of them can. They scale both currents equally.

| quantity | value in J/m² |
|---|---:|
| $j_0$, with frozen $V_a$ | 2.16 × 10⁻⁷ |
| first correction $\delta j$ | 3.25 × 10⁻⁷ |
| corrected current $j_0+\delta j$ | 5.41 × 10⁻⁷ |

The correction is 150 percent of the frozen result. By contrast, the next relative term, $(\Delta T/T)^2/32$, is 3.47 × 10⁻⁷.

There is a direct consequence for reading a conductance from a current. Suppose the current, $M_s$, $D$ and the temperatures are known. Solving (1) for $g_r$ gives a value 5/2 times the one obtained from the corrected linear formula.

## Step 6. Test your understanding

Suppose the film is so thin that the lowest thickness mode alone is occupied. Magnons then move in two dimensions, still with $\varepsilon=Dk^2$. Define an effective mode number per area by dividing the thermal energy per area by $k_BT$.

**Pause and predict.** What replaces the factor 5/2?

Put $k=q\sqrt{k_BT/D}$. The two-dimensional measure supplies one factor of $T$, and the mode energy supplies another. The energy per area therefore varies as $T^2$, and its derivative is twice the energy divided by $T$. The factor is 2: one part from the energy per mode, and one part from the number of modes.

In three dimensions the measure supplies $T^{3/2}$, which returns $1+3/2=5/2$.

## The premises in one place

The corrected result uses small-angle circular precession, weak damping with $\alpha_{sp}\ll\alpha_0\ll1$, a thermal magnon distribution at $T_m$ and metal noise at $T_e$. It also uses a gapless quadratic branch integrated over all wavevectors, the bulk density of modes, and an interface amplitude equal to the film average. Under these premises, the linear current keeps the form of (1) if the coherence volume is replaced by

$$V_a'=\frac25V_a=\frac{4}{15\,\zeta(5/2)}\left(\frac{4\pi D}{k_BT}\right)^{3/2}.$$

For the model contact this is 0.753 nm³. The volume $V_a$ measures the magnon energy; $V_a'$ measures how that energy changes with temperature, and this change drives the current.